# The four-point probe factor π/ln 2 for a thin conducting sheet: a program that tests the result

```python
"""
Result under test: four equally spaced collinear point probes on an infinite
thin sheet obey  R_s = (pi/ln 2) V/I.
R_s: sheet resistance; I: current in at probe 1, out at probe 4;
V: potential of probe 2 minus potential of probe 3; s: probe spacing;
t: film thickness; d: wafer diameter; mu: mobility; B: magnetic field.
Internal units are SI, except energies in eV and band masses in electron masses;
dimensionless tests use R_s = I = 1.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import expit, k0

LN2 = np.log(2.0)
ideal = LN2 / np.pi


# ---------- current leaving a square around (or beside) a point source ----------
def outflow(source, sigma, amplitude):
    """Flux of sigma.E through the square |x|,|y| = 1, E = amplitude*r/r^2."""
    def current(x, y):
        r = np.array([x - source[0], y - source[1]])
        return sigma @ (amplitude * r / (r @ r))
    total = 0.0
    for sign in (-1.0, 1.0):
        total += quad(lambda y: sign * current(sign, y)[0], -1, 1)[0]
        total += quad(lambda x: sign * current(x, sign)[1], -1, 1)[0]
    return total


for hall in (0.0, 0.5):                      # hall = mu*B
    sigma = np.linalg.inv(np.array([[1.0, hall], [-hall, 1.0]]))
    amplitude = 1 / (2 * np.pi * sigma[0, 0])
    assert abs(outflow((0.3, -0.2), sigma, amplitude) - 1) < 1e-8
    assert abs(outflow((1.7, 0.4), sigma, amplitude)) < 1e-8
    assert abs(1 / sigma[0, 0] - (1 + hall**2)) < 1e-12


# ---------- Kirchhoff network: finite direct solution and infinite limit ----------
def finite_network(nodes, spacing):
    """V/I on a square network of unit resistors with free edges."""
    diagonal = 2 * np.ones(nodes)
    diagonal[[0, -1]] = 1
    off = -np.ones(nodes - 1)
    line = diags([off, diagonal, off], [-1, 0, 1])
    unit = identity(nodes)
    matrix = (kron(line, unit) + kron(unit, line)).tolil()
    matrix[0, 0] += 1                       # fixes the arbitrary zero of potential
    centre = nodes // 2
    offsets = np.array([-3, -1, 1, 3]) * spacing // 2
    probes = centre * nodes + centre + offsets
    injected = np.zeros(nodes**2)
    injected[probes[0]], injected[probes[3]] = 1, -1
    v = spsolve(matrix.tocsc(), injected, permc_spec="MMD_AT_PLUS_A")
    return v[probes[1]] - v[probes[2]]


def infinite_network(spacing):
    """V/I on the infinite network from its Fourier solution."""
    def integrand(beta):
        alpha = 2 * np.arcsinh(np.sin(beta / 2))
        return (np.exp(-spacing * alpha) - np.exp(-2 * spacing * alpha)) / np.sinh(alpha)
    cut = min(10 / spacing, 1.0)
    return (quad(integrand, 0, cut, limit=200)[0]
            + quad(integrand, cut, np.pi, limit=200)[0]) / np.pi


net_s = 6
n1, n2 = 20 * net_s + 1, 40 * net_s + 1
v1, v2 = finite_network(n1, net_s), finite_network(n2, net_s)
extrapolated = (n2**2 * v2 - n1**2 * v1) / (n2**2 - n1**2)
net_small, net_large = infinite_network(net_s), infinite_network(200)
# leftover edge terms fall as the fourth power of spacing over sheet width
assert abs(extrapolated / net_small - 1) < 3e-4
# the network differs from the continuum by terms of order 1/spacing^2
assert abs(net_large / ideal - 1) < 1e-5
assert abs(infinite_network(100) / ideal - 1) < 4e-5


# ---------- finite thickness: image sum against Poisson-summed form ----------
def thickness_images(ratio):
    n = np.arange(1, 20001)
    z2 = (2 * n * ratio)**2
    total = 0.5 + 2 * np.sum(1 / np.sqrt(1 + z2) - 1 / np.sqrt(4 + z2))
    return ratio * total / LN2 - 1


def thickness_bessel(ratio):
    k = np.arange(1, 60)
    return 2 / LN2 * np.sum(k0(np.pi * k / ratio) - k0(2 * np.pi * k / ratio))


for ratio in (0.5, 1.0, 2.0):
    assert abs(thickness_images(ratio) - thickness_bessel(ratio)) < 1e-7
ratio_one_percent = brentq(lambda q: thickness_bessel(q) - 0.01, 0.2, 1.0)


# ---------- potential of source and sink, with optional disc images ----------
def potential(x, y, source, sink, radius=None):
    pairs = [(source, sink)]
    if radius is not None:
        pairs.append((radius**2 / source, radius**2 / sink))
    return sum(-np.log(np.hypot(x - a, y) / np.hypot(x - b, y))
               for a, b in pairs) / (2 * np.pi)


def disc_ratio(q):                          # q = d/s, result V/(I R_s)
    return (LN2 + np.log((q**2 + 3) / (q**2 - 3))) / np.pi


def rim_slope(angle, images):
    h, radius = 1e-4, 4.0
    c, s_ = np.cos(angle), np.sin(angle)
    use = radius if images else None
    up = potential((radius + h) * c, (radius + h) * s_, -1.5, 1.5, use)
    down = potential((radius - h) * c, (radius - h) * s_, -1.5, 1.5, use)
    return (up - down) / (2 * h)


for angle in (0.2, 0.9, 2.5):
    assert abs(rim_slope(angle, True)) < 1e-7
    assert abs(rim_slope(angle, False)) > 1e-3
disc_direct = potential(-0.5, 0, -1.5, 1.5, 4.0) - potential(0.5, 0, -1.5, 1.5, 4.0)
assert abs(disc_direct - disc_ratio(8.0)) < 1e-12

# ---------- worked example: rough typical InSb film on a GaAs wafer ----------
T = 300.0
density, mobility, hole_mobility = 2e22, 4.0, 0.08
thickness, spacing, diameter, tip = 1e-6, 1e-3, 50e-3, 25e-6
current, contact_resistance, kappa = 1e-4, 1000.0, 50.0
gap_300, gap_linear_zero = 0.17, 0.25       # eV; the second is the linear T=0 intercept
mass_e, mass_h = 0.014, 0.43
earth_field, ionization_field, shift = 5e-5, 2e4, 10e-6

sheet = 1 / (const.e * density * mobility * thickness)
atomic_resistance = const.hbar / const.e**2
v_ideal = current * sheet * ideal
v_disc = current * sheet * disc_ratio(diameter / spacing)
sheet_inferred = v_disc / current / ideal
x_moved = -0.5 + shift / spacing
v_moved = potential(x_moved, 0, -1.5, 1.5) - potential(0.5, 0, -1.5, 1.5)
log_thickness = float(mp.log10(2 / mp.log(2)
                               * mp.besselk(0, mp.pi * spacing / thickness)))
tip_field = current * sheet / (2 * np.pi * tip)
tunnel_length = gap_300 / tip_field
power = current**2 * (contact_resistance + sheet / np.pi * np.log(3 * spacing / tip))
# order of magnitude: Joule heat of one contact and the film, without Peltier heat,
# is put into one isothermal hemisphere of the tip radius
thermal_resistance = quad(lambda u: 1 / (2 * np.pi * kappa * tip), 0, 1)[0]  # u = tip/r
heating = power * thermal_resistance


# ---------- intrinsic density and its change with temperature ----------
def band_density(mass, temp):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * temp / const.h**2)**1.5


def electron_integral(eta, alpha):
    f = lambda x: np.sqrt(x * (1 + alpha * x)) * (1 + 2 * alpha * x) * expit(eta - x)
    return 2 / np.sqrt(np.pi) * quad(f, 0, 60, limit=200, epsabs=1e-13, epsrel=1e-10)[0]


def intrinsic(temp, full):
    kt = const.k * temp / const.e
    gap = gap_linear_zero - (gap_linear_zero - gap_300) * temp / 300
    nc, nv = band_density(mass_e, temp), band_density(mass_h, temp)
    if not full:
        return np.sqrt(nc * nv) * np.exp(-gap / (2 * kt))
    balance = lambda eta: (np.log(nc * electron_integral(eta, kt / gap))
                           - np.log(nv) + eta + gap / kt)
    eta = brentq(balance, -8, 8, xtol=1e-12)
    return nc * electron_integral(eta, kt / gap)


def slope_per_kelvin(full):
    return np.log(intrinsic(T + 1, full) / intrinsic(T - 1, full)) / 2


slope_simple, slope_full = slope_per_kelvin(False), slope_per_kelvin(True)
kt_ev = const.k * T / const.e
assert abs(slope_simple - 1.5 / T - gap_linear_zero / (2 * kt_ev * T)) < 1e-6
assert abs(electron_integral(-8, 0) / np.exp(-8) - 1) < 3e-4

# ---------- output ----------
print(f"pi/ln2 = {1/ideal:.6f}; ln2/pi = {ideal:.6f} (dimensionless)")
print(f"Network, spacing {net_s} cells, {n1} x {n1} nodes: V/(I R_s) = {v1:.6f}")
print(f"Network, spacing {net_s} cells, {n2} x {n2} nodes: V/(I R_s) = {v2:.6f}")
print(f"Extrapolated to infinite sheet: V/(I R_s) = {extrapolated:.6f}")
print(f"Infinite network, spacing {net_s} cells: V/(I R_s) = {net_small:.6f}")
print(f"Infinite network, spacing 200 cells: V/(I R_s) = {net_large:.6f}")
for ratio in (0.5, 1.0):
    print(f"Excess of V/I at t/s = {ratio}: {100*thickness_bessel(ratio):.3f} %")
print(f"t/s giving 1 % excess: {ratio_one_percent:.3f}")
print("Example inputs (rough typical values):")
print(f"Temperature: {T:.0f} K; electron density: {density*1e-6:.1e} cm^-3")
print(f"Electron mobility: {mobility*1e4:.0f} cm2/Vs; hole: {hole_mobility*1e4:.0f} cm2/Vs")
print(f"Film thickness: {thickness*1e9:.0f} nm; probe spacing: {spacing*1e3:.1f} mm")
print(f"Wafer diameter: {diameter*1e3:.0f} mm; tip radius: {tip*1e6:.0f} um")
print(f"Current: {current*1e3:.2f} mA; contact resistance: {contact_resistance:.0f} ohm")
print(f"Substrate thermal conductivity: {kappa/100:.2f} W/(cm K)")
print(f"Gap at 300 K: {gap_300:.2f} eV; linear T=0 intercept: {gap_linear_zero:.2f} eV")
print(f"Band-edge masses: electron {mass_e}, hole {mass_h} electron masses")
print("Example results:")
print(f"Sheet resistance: {sheet:.3f} ohm = {sheet/atomic_resistance:.5f} atomic units")
print(f"Ideal voltage: {v_ideal*1e3:.4f} mV; ideal V/I: {v_ideal/current:.3f} ohm")
print(f"Voltage on finite wafer: {v_disc*1e3:.4f} mV")
print(f"R_s inferred from it with pi/ln2: {sheet_inferred:.3f} ohm")
print("Neglected effects:")
print(f"Wafer edge: {100*(sheet_inferred/sheet-1):.3f} % in V/I")
print(f"log10 of relative thickness excess: {log_thickness:.0f}")
print(f"Probe 2 moved {shift*1e6:.0f} um towards probe 3: {100*(v_moved/ideal-1):.2f} % in V/I")
print(f"Finite-tip scale (a/s)^2: {100*(tip/spacing)**2:.4f} %")
print(f"Field {earth_field*1e6:.0f} uT: relative change {(mobility*earth_field)**2:.1e}")
print(f"Field giving 1 % change: {1e3*np.sqrt(0.01)/mobility:.1f} mT")
print(f"Hole share relative to electrons (n = p): {100*hole_mobility/mobility:.1f} %")
print(f"Intrinsic density, Boltzmann parabolic: {intrinsic(T, False)*1e-6:.2e} cm^-3")
print(f"Intrinsic density, Fermi nonparabolic: {intrinsic(T, True)*1e-6:.2e} cm^-3")
print(f"Density change, Boltzmann parabolic: {100*slope_simple:.2f} % per K")
print(f"Density change, Fermi nonparabolic: {100*slope_full:.2f} % per K")
print(f"Contact heating estimate: {heating*1e3:.2f} mK")
print(f"Field in the film at the edge of the current tip: {tip_field/100:.3f} V/cm")
print(f"Rough impact-ionization onset: {ionization_field/100:.0f} V/cm")
print(f"Distance over which tip field supplies one gap: {tunnel_length*1e3:.2f} mm")
print("checks complete")
```

Running it gives:

```
pi/ln2 = 4.532360; ln2/pi = 0.220636 (dimensionless)
Network, spacing 6 cells, 121 x 121 nodes: V/(I R_s) = 0.225267
Network, spacing 6 cells, 241 x 241 nodes: V/(I R_s) = 0.222256
Extrapolated to infinite sheet: V/(I R_s) = 0.221241
Infinite network, spacing 6 cells: V/(I R_s) = 0.221239
Infinite network, spacing 200 cells: V/(I R_s) = 0.220636
Excess of V/I at t/s = 0.5: 0.264 %
Excess of V/I at t/s = 1.0: 8.524 %
t/s giving 1 % excess: 0.621
Example inputs (rough typical values):
Temperature: 300 K; electron density: 2.0e+16 cm^-3
Electron mobility: 40000 cm2/Vs; hole: 800 cm2/Vs
Film thickness: 1000 nm; probe spacing: 1.0 mm
Wafer diameter: 50 mm; tip radius: 25 um
Current: 0.10 mA; contact resistance: 1000 ohm
Substrate thermal conductivity: 0.50 W/(cm K)
Gap at 300 K: 0.17 eV; linear T=0 intercept: 0.25 eV
Band-edge masses: electron 0.014, hole 0.43 electron masses
Example results:
Sheet resistance: 78.019 ohm = 0.01899 atomic units
Ideal voltage: 1.7214 mV; ideal V/I: 17.214 ohm
Voltage on finite wafer: 1.7273 mV
R_s inferred from it with pi/ln2: 78.289 ohm
Neglected effects:
Wafer edge: 0.346 % in V/I
log10 of relative thickness excess: -1366
Probe 2 moved 10 um towards probe 3: -1.08 % in V/I
Finite-tip scale (a/s)^2: 0.0625 %
Field 50 uT: relative change 4.0e-08
Field giving 1 % change: 25.0 mT
Hole share relative to electrons (n = p): 2.0 %
Intrinsic density, Boltzmann parabolic: 2.02e+16 cm^-3
Intrinsic density, Fermi nonparabolic: 2.47e+16 cm^-3
Density change, Boltzmann parabolic: 2.11 % per K
Density change, Fermi nonparabolic: 2.15 % per K
Contact heating estimate: 1.42 mK
Field in the film at the edge of the current tip: 0.497 V/cm
Rough impact-ionization onset: 200 V/cm
Distance over which tip field supplies one gap: 3.42 mm
checks complete
```
